# The Bias Field That Maximizes the Pyroelectric Response of a Paraelectric: a numerical check

```python
"""
Result under test: a paraelectric with free energy density
    F = a P^2/2 + b P^4/4 - E P,   a = a0 (T - T0) > 0,  b > 0,
has, at fixed temperature, its largest pyroelectric coefficient |dP/dT|_E
at the bias field for which P^2 = a/(3b).
P polarization (C/m^2), E internal field (V/m), T temperature (K),
a0 = 1/(eps0 * Curie constant), T0 Curie-Weiss temperature.
The state is found by solving dF/dP = 0 numerically, and dP/dT is taken
by finite differences, so the derived formulas are not used to get it.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.optimize import brentq, minimize_scalar

# Rough round values in the regime of barium strontium titanate ceramic
CURIE_CONSTANT = 1.0e5      # K
T0 = 280.0                  # K
T_OP = 300.0                # K
B = 2.0e9                   # V m^5 / C^3
HEAT_CAPACITY = 3.0e6       # J / (m^3 K)
BREAKDOWN = 1.0e7           # V/m
C_SIXTH = 2.0e10            # V m^9 / C^5, coefficient of P^6/6
B_DRIFT = 1.0e7             # V m^5 / (C^3 K), db/dT
T0_SPREAD = 5.0             # K, standard deviation of local T0
B_FACTOR = 1.5              # change of b with direction of P

A0 = 1.0 / (epsilon_0 * CURIE_CONSTANT)
KV_CM, UC_CM2, NC_CM2 = 1e-5, 1e2, 1e5   # from V/m, C/m^2, C/m^2


def polarization(E, T, b=B, c=0.0, drift=0.0, t0=T0, top=5.0):
    a = A0 * (T - t0)
    bt = b + drift * (T - T_OP)
    return brentq(lambda P: a * P + bt * P**3 + c * P**5 - E,
                  0.0, top, xtol=1e-17, rtol=1e-15, maxiter=500)


def pyro(E, T=T_OP, **kw):
    h = 1e-3
    return (polarization(E, T + h, **kw)
            - polarization(E, T - h, **kw)) / (2 * h)


def susceptibility(E, T=T_OP):
    h = 1e-4 * E
    return (polarization(E + h, T) - polarization(E - h, T)) / (2 * h)


def optimum(T):
    """Derived formulas: P, E and |p| at the maximum."""
    a = A0 * (T - T0)
    return (np.sqrt(a / (3 * B)), 4 * a**1.5 / (3 * np.sqrt(3 * B)),
            A0 / (2 * np.sqrt(3 * a * B)))


def peak_field(response, scale):
    """Field of the largest |response|, by direct search."""
    found = minimize_scalar(lambda x: -abs(response(x * scale)),
                            bounds=(0.1, 5.0), method="bounded",
                            options={"xatol": 1e-7})
    return found.x * scale


a = A0 * (T_OP - T0)
P_opt, E_opt, p_opt = optimum(T_OP)

# The solved state is the global minimum of the free energy
grid = np.linspace(-0.3, 0.3, 60001)
energy = a * grid**2 / 2 + B * grid**4 / 4 - E_opt * grid
assert abs(grid[np.argmin(energy)] - polarization(E_opt, T_OP)) < 2e-5

# Position and height of the peak at several temperatures
peaks = []
for T in (290.0, 300.0, 310.0, 330.0):
    P_f, E_f, p_f = optimum(T)
    E_num = peak_field(lambda E: pyro(E, T), E_f)
    P_num, p_num = polarization(E_num, T), pyro(E_num, T)
    assert p_num < 0
    assert abs(E_num / E_f - 1) < 1e-3
    assert abs(P_num**2 * 3 * B / (A0 * (T - T0)) - 1) < 1e-3
    assert abs(-p_num / p_f - 1) < 1e-5
    peaks.append((T, E_num, P_num, -p_num))

# One maximum only, over six decades of field
fields = E_opt * np.logspace(-3, 3, 121)
p_scan = np.array([-pyro(E) for E in fields])
assert np.argmax(p_scan) == 60
assert np.all(np.diff(p_scan[:61]) > 0) and np.all(np.diff(p_scan[60:]) < 0)
assert abs(p_scan[0] / (A0 * fields[0] / a**2) - 1) < 1e-4
strong = A0 / (3 * B**(2 / 3) * fields[-1]**(1 / 3))
assert abs(p_scan[-1] / strong - 1) < 1e-2

# Universal curve, and the fields of half height
P_scan = np.array([polarization(E, T_OP) for E in fields])
u = P_scan / P_opt
assert np.allclose(p_scan / p_opt, 2 * u / (1 + u**2), rtol=1e-5)
assert np.allclose(fields / E_opt, (3 * u + u**3) / 4, rtol=1e-9)
half = [brentq(lambda x: -pyro(x * E_opt) / p_opt - 0.5, lo, hi)
        for lo, hi in ((0.01, 1.0), (1.0, 100.0))]
assert np.allclose(half, [8 - 4.5 * 3**0.5, 8 + 4.5 * 3**0.5], rtol=1e-4)

# Susceptibility is halved at the peak; other figures of merit keep rising
chi_scan = np.array([susceptibility(E) for E in fields])
chi_ratio = susceptibility(E_opt) / chi_scan[0]
assert abs(chi_ratio - 0.5) < 1e-4
assert np.allclose(p_scan / chi_scan, A0 * P_scan, rtol=1e-5)
assert np.all(np.diff(p_scan / chi_scan) > 0)
assert np.all(np.diff(p_scan / np.sqrt(chi_scan)) > 0)


# Entropy slope dS/dE, from the minimized free energy, equals dP/dT
def minimum_energy(E, T):
    P = polarization(E, T)
    return A0 * (T - T0) * P**2 / 2 + B * P**4 / 4 - E * P


def entropy(E, T, h=0.05):
    return -(minimum_energy(E, T + h) - minimum_energy(E, T - h)) / (2 * h)


for x in (0.3, 1.0, 3.0):
    E, dE = x * E_opt, 0.01 * x * E_opt
    slope = (entropy(E + dE, T_OP) - entropy(E - dE, T_OP)) / (2 * dE)
    assert abs(slope / pyro(E) - 1) < 1e-3
    assert abs(entropy(E, T_OP) / (-A0 * polarization(E, T_OP)**2 / 2)
               - 1) < 1e-3

# At fixed field the peak over temperature is at T0
hot = minimize_scalar(lambda T: pyro(E_opt, T), bounds=(260.0, 320.0),
                      method="bounded", options={"xatol": 1e-5})
assert abs(hot.x - T0) < 0.05

# With b < 0 there is no turning point before the stability limit
E_limit = 2 * a * P_opt / 3
p_neg = np.array([-pyro(f * E_limit, b=-B, top=P_opt)
                  for f in np.linspace(0.05, 0.99, 40)])
assert np.all(np.diff(p_neg) > 0) and p_neg[-1] > 5 * p_opt

# Neglected effects: shift of the best field and of the peak height
nodes, weights = np.polynomial.hermite_e.hermegauss(7)
weights = weights / weights.sum()


def spread_response(E):
    return sum(w * pyro(E, t0=T0 + T0_SPREAD * z)
               for z, w in zip(nodes, weights))


cases = [
    ("sixth-order term", lambda E: pyro(E, c=C_SIXTH)),
    ("drift of b with T", lambda E: pyro(E, drift=B_DRIFT)),
    ("both together", lambda E: pyro(E, c=C_SIXTH, drift=B_DRIFT)),
    ("spread of local T0", spread_response),
    ("b larger by direction factor", lambda E: pyro(E, b=B_FACTOR * B)),
]
shifts = []
for label, response in cases:
    E_new = peak_field(response, E_opt)
    assert 0.11 < E_new / E_opt < 4.9
    shifts.append((label, E_new, abs(response(E_new))))

P_six = polarization(shifts[0][1], T_OP, c=C_SIXTH)
assert abs((3 * B * P_six**2 + 15 * C_SIXTH * P_six**4) / a - 1) < 1e-3
P_drift = polarization(shifts[1][1], T_OP)
roots = np.roots([3 * B * B_DRIFT, -3 * (A0 * B - a * B_DRIFT), A0 * a])
assert abs(P_drift**2 / min(roots.real) - 1) < 2e-3

# Adiabatic temperature rise when the bias is applied
T_final = brentq(lambda T: HEAT_CAPACITY * np.log(T / T_OP)
                 - A0 * polarization(E_opt, T)**2 / 2, T_OP, T_OP + 20)
rise = T_final - T_OP
rise_estimate = T_OP * A0 * P_opt**2 / (2 * HEAT_CAPACITY)
assert abs(rise / rise_estimate - 1) < 0.03

print("INPUTS (rough, barium strontium titanate regime)")
print(f"Curie constant = {CURIE_CONSTANT:.1e} K")
print(f"T0 = {T0:.0f} K, operating T = {T_OP:.0f} K")
print(f"b = {B:.1e} V m^5/C^3")
print(f"a0 = {A0:.4e} V m/(C K)")
print(f"a at operating T = {a:.4e} V m/C")
print(f"zero-field susceptibility 1/(eps0 a) = {1/(epsilon_0*a):.0f}")
print("OPTIMUM FROM THE FORMULAS")
print(f"P* = {P_opt*UC_CM2:.3f} uC/cm2 = {P_opt:.5f} C/m2")
print(f"E* = {E_opt*KV_CM:.3f} kV/cm = {E_opt:.4e} V/m")
print(f"|p|max = {p_opt*NC_CM2:.2f} nC/(cm2 K) = {p_opt:.4e} C/(m2 K)")
print(f"susceptibility at E* / zero-field value = {chi_ratio:.4f}")
print("OPTIMUM BY DIRECT SEARCH: T (K), E (kV/cm), P (uC/cm2),"
      " |p| (nC/(cm2 K))")
for T, E, P, p in peaks:
    print(f"  {T:.0f}  {E*KV_CM:.2f}  {P*UC_CM2:.2f}  {p*NC_CM2:.1f}")
print("CURVE at operating T: E/E*, E (kV/cm), P (uC/cm2),"
      " |p| (nC/(cm2 K)), |p|/|p|max")
for x in (0.1, 0.25, 0.5, 1.0, 2.0, 4.0):
    E = x * E_opt
    p = -pyro(E)
    print(f"  {x:.2f}  {E*KV_CM:.2f}  {polarization(E, T_OP)*UC_CM2:.2f}"
          f"  {p*NC_CM2:.1f}  {p/p_opt:.3f}")
for name, x in zip(("lower", "upper"), half):
    print(f"{name} half-height field = {x:.4f} E* = "
          f"{x*E_opt*KV_CM:.2f} kV/cm")
print(f"at fixed field E*, |p| peaks over T at {hot.x:.2f} K,"
      f" value {-hot.fun*NC_CM2:.1f} nC/(cm2 K)")
print("NEGLECTED EFFECTS (assumed rough sizes)")
print(f"sixth-order coefficient c = {C_SIXTH:.1e} V m^9/C^5")
print(f"drift db/dT = {B_DRIFT:.1e} V m^5/(C^3 K)")
print(f"spread of T0 = {T0_SPREAD:.0f} K, direction factor of b ="
      f" {B_FACTOR:.1f}")
print("effect: best E (kV/cm), change (%), peak |p| (nC/(cm2 K)),"
      " change (%)")
for label, E, p in shifts:
    print(f"  {label}: {E*KV_CM:.2f}, {100*(E/E_opt-1):+.1f},"
          f" {p*NC_CM2:.1f}, {100*(p/p_opt-1):+.1f}")
print(f"heat capacity = {HEAT_CAPACITY:.1e} J/(m3 K)")
print(f"adiabatic rise on applying E* = {rise:.4f} K"
      f" (estimate {rise_estimate:.4f} K)")
print(f"rough breakdown field = {BREAKDOWN*KV_CM:.0f} kV/cm,"
      f" E*/breakdown = {E_opt/BREAKDOWN:.3f}")
print("checks complete")
```

Printed output:

```
INPUTS (rough, barium strontium titanate regime)
Curie constant = 1.0e+05 K
T0 = 280 K, operating T = 300 K
b = 2.0e+09 V m^5/C^3
a0 = 1.1294e+06 V m/(C K)
a at operating T = 2.2588e+07 V m/C
zero-field susceptibility 1/(eps0 a) = 5000
OPTIMUM FROM THE FORMULAS
P* = 6.136 uC/cm2 = 0.06136 C/m2
E* = 18.479 kV/cm = 1.8479e+06 V/m
|p|max = 153.39 nC/(cm2 K) = 1.5339e-03 C/(m2 K)
susceptibility at E* / zero-field value = 0.5000
OPTIMUM BY DIRECT SEARCH: T (K), E (kV/cm), P (uC/cm2), |p| (nC/(cm2 K))
  290  6.53  4.34  216.9
  300  18.48  6.14  153.4
  310  33.95  7.51  125.2
  330  73.05  9.70  97.0
CURVE at operating T: E/E*, E (kV/cm), P (uC/cm2), |p| (nC/(cm2 K)), |p|/|p|max
  0.10  1.85  0.81  40.0  0.261
  0.25  4.62  1.98  89.5  0.584
  0.50  9.24  3.66  134.9  0.880
  1.00  18.48  6.14  153.4  1.000
  2.00  36.96  9.28  141.1  0.920
  4.00  73.92  13.05  118.1  0.770
lower half-height field = 0.2058 E* = 3.80 kV/cm
upper half-height field = 15.7942 E* = 291.87 kV/cm
at fixed field E*, |p| peaks over T at 280.00 K, value 193.3 nC/(cm2 K)
NEGLECTED EFFECTS (assumed rough sizes)
sixth-order coefficient c = 2.0e+10 V m^9/C^5
drift db/dT = 1.0e+07 V m^5/(C^3 K)
spread of T0 = 5 K, direction factor of b = 1.5
effect: best E (kV/cm), change (%), peak |p| (nC/(cm2 K)), change (%)
  sixth-order term: 16.66, -9.8, 149.2, -2.7
  drift of b with T: 20.71, +12.1, 158.9, +3.6
  both together: 17.98, -2.7, 153.7, +0.2
  spread of local T0: 18.08, -2.1, 152.2, -0.8
  b larger by direction factor: 15.09, -18.4, 125.2, -18.4
heat capacity = 3.0e+06 J/(m3 K)
adiabatic rise on applying E* = 0.2104 K (estimate 0.2126 K)
rough breakdown field = 100 kV/cm, E*/breakdown = 0.185
checks complete
```
